\section{Electron-wind pressure on a grain boundary}

\subsection{Conventions and result}

A metal line carries a steady current of density $j$. Its grain boundaries are flat planes normal to the current, with mean spacing $d$. The conduction electrons are free, with density $n$, Fermi wavenumber $k_F$, Fermi momentum $p_F=\hbar k_F$ and Fermi speed $v_F=p_F/m$. Collisions inside the grains relax their distribution in a time $\tau$, so the bulk mean free path is $l=v_F\tau$.

The $x$ axis points along the electron flow, opposite to the conventional current. The symbols $e$, $j$ and $E$ denote magnitudes, and the force on an electron is $F=eE$ along $+x$. The electron-wind pressure $P$ is the momentum that electrons deliver to a boundary per unit area and time, counted positive along $+x$. The force of the field on the charged ion cores is a separate contribution and is not part of $P$.

In the Mayadas--Shatzkes model the boundaries enter through
\begin{equation}
\alpha=\frac{l}{d}\,\frac{R}{1-R},\qquad 0<R<1 .
\label{eq:alpha}
\end{equation}
This equation defines the reflection parameter $R$. Its relation to the reflection probability of a single electron is given in the second derivation.

With $\rho$ the resistivity of the line and $\rho_0$ that of the grain interior, the result is
\begin{equation}
P=ne(\rho-\rho_0)\,d\,j=C(\alpha)\,\frac{\hbar k_F\,j}{e}\,\frac{R}{1-R},
\label{eq:result}
\end{equation}
where
\begin{equation}
C(\alpha)=\frac{\displaystyle\int_0^1\frac{\mu^2\,d\mu}{\mu+\alpha}}{\displaystyle\int_0^1\frac{\mu^3\,d\mu}{\mu+\alpha}},\qquad
C\to\frac32\ (\alpha\to0),\qquad C\to\frac43\ (\alpha\to\infty).
\label{eq:C}
\end{equation}

Both derivations describe the electrons in the same way. Let $\mu$ be the cosine of the angle between an electron's velocity and the $x$ axis. To first order in the field the distribution is
\begin{equation}
f=f_0+\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\psi(\mu),
\label{eq:psi}
\end{equation}
where $f_0$ is the equilibrium Fermi function at a temperature far below the Fermi temperature, so that the deviation sits at the Fermi surface. The density of states there, both spins included, is $N_F=3n/(p_Fv_F)$. Directions between $\mu$ and $\mu+d\mu$ hold the share $d\mu/2$ of it. The electron flux is therefore
\begin{equation}
J=\frac{j}{e}=\frac{N_F}{2}\int_{-1}^{1}v_F\,\mu\,\psi(\mu)\,d\mu .
\label{eq:J}
\end{equation}

\subsection{First derivation: momentum balance of the electron gas}

This route finds the resistivity of the line and assigns to the boundaries the momentum that the grain interiors do not take up.

\paragraph{Kinetic equation.} The model spreads the boundary scattering evenly over the volume. An electron with direction cosine $\mu$ has its $x$ momentum reversed at the rate
\begin{equation}
\Gamma(\mu)=\frac{\alpha}{2\tau|\mu|},
\label{eq:Gamma}
\end{equation}
while its momentum parallel to the boundary is kept. In the steady state the acceleration by the field balances the collisions:
\begin{equation}
F v_F\mu=\frac{\psi(\mu)}{\tau}+\Gamma(\mu)\,[\psi(\mu)-\psi(-\mu)] .
\label{eq:kin}
\end{equation}
The left side is odd in $\mu$ and $\Gamma$ is even, so $\psi$ is odd and the bracket equals $2\psi(\mu)$. For $\mu>0$ this gives
\begin{equation}
\psi(\mu)=\frac{Fl\mu}{1+\alpha/\mu}=Fl\,\frac{\mu^2}{\mu+\alpha}.
\label{eq:psisol}
\end{equation}

\paragraph{Resistivity.} Equation \eqref{eq:J} receives equal contributions from positive and negative $\mu$. Hence
\begin{equation}
J=\frac{3nFl}{p_F}\int_0^1\frac{\mu^3}{\mu+\alpha}\,d\mu .
\label{eq:Jint}
\end{equation}
Without boundaries, $\alpha=0$ and the integral is $1/3$, so that $J=nFl/p_F$. With $F=eE$ and $j=eJ$ the interior resistivity is
\begin{equation}
\rho_0=\frac{p_F}{ne^2l}.
\label{eq:rho0}
\end{equation}
With boundaries, the ratio of the resistivities is
\begin{equation}
\frac{\rho_0}{\rho}=K(\alpha)=3\int_0^1\frac{\mu^3}{\mu+\alpha}\,d\mu .
\label{eq:K}
\end{equation}
Polynomial division gives $\mu^3/(\mu+\alpha)=\mu^2-\alpha\mu+\alpha^2-\alpha^3/(\mu+\alpha)$, and term-by-term integration yields
\begin{equation}
K(\alpha)=1-\frac32\alpha+3\alpha^2-3\alpha^3\ln\!\left(1+\frac1\alpha\right).
\label{eq:Kclosed}
\end{equation}

\paragraph{Balance of momentum.} Multiply \eqref{eq:kin} by $(N_F/2)\,p_F\mu$ and integrate over $\mu$ from $-1$ to $1$. The left side becomes $N_Fp_Fv_FF/3=nF$, the momentum supplied by the field per unit volume and time. By \eqref{eq:J} the first term on the right becomes
\begin{equation}
\frac{N_F}{2}\int_{-1}^{1}p_F\mu\,\frac{\psi}{\tau}\,d\mu=\frac{p_FJ}{l}=ne\rho_0\,j ,
\label{eq:bulkloss}
\end{equation}
where the last step uses \eqref{eq:rho0}. This is the momentum given up inside the grains. The second term is
\begin{equation}
\frac{N_F}{2}\int_{-1}^{1}2p_F\mu\,\Gamma(\mu)\,\psi(\mu)\,d\mu .
\label{eq:gbloss}
\end{equation}
Each reversal hands over $2p_F\mu$, so this term is the momentum delivered to the boundaries per unit volume and time. A unit volume contains the boundary area $1/d$, and the term therefore equals $P/d$.

The supply can be written $nF=neE=ne\rho j$. The balance reads
\begin{equation}
ne\rho\,j=ne\rho_0\,j+\frac Pd ,
\label{eq:balance}
\end{equation}
which is the first form of \eqref{eq:result}.

\paragraph{Dependence on $R$.} Inserting \eqref{eq:rho0} and \eqref{eq:K} in the first form gives
\begin{equation}
P=\frac{p_F\,j}{e}\,\frac dl\left[\frac1{K(\alpha)}-1\right]
=\frac{\hbar k_F\,j}{e}\,\frac{R}{1-R}\;\frac{1}{\alpha}\left[\frac1{K(\alpha)}-1\right],
\label{eq:PK}
\end{equation}
because $d/l=[R/(1-R)]/\alpha$. The factor $C$ is thus $(1/K-1)/\alpha$. To recover \eqref{eq:C}, note that
\begin{equation}
1-K=3\int_0^1\left[\mu^2-\frac{\mu^3}{\mu+\alpha}\right]d\mu
=3\alpha\int_0^1\frac{\mu^2}{\mu+\alpha}\,d\mu ,
\label{eq:oneminusK}
\end{equation}
and divide by $\alpha K$.

\paragraph{Limits.} For small $\alpha$, \eqref{eq:Kclosed} gives $1/K=1+\frac32\alpha+\dots$, and so $C\to3/2$. For large $\alpha$ the denominator $\mu+\alpha$ in \eqref{eq:K} tends to $\alpha$, which gives $K\to3/(4\alpha)$. Then $1/K$ grows as $4\alpha/3$, and $C\to4/3$.

\subsection{Second derivation: counting the reflected electrons}

This route follows the electrons through one grain and adds up the momentum of those that rebound from a boundary. It uses neither the resistivity nor the balance \eqref{eq:balance}.

\paragraph{A single boundary.} Let an electron that arrives with direction cosine $\pm\mu$, $0<\mu\le1$, be reflected as by a mirror with probability $q(\mu)$ and transmitted with probability $1-q(\mu)$. The boundary is represented by a thin barrier $S\,\delta(x)$. For a wave of normal wavenumber $k_x=k_F\mu$ with reflected amplitude $r_x$ and transmitted amplitude $t_x$, continuity requires $1+r_x=t_x$. The jump in slope requires
\begin{equation}
ik_xt_x-ik_x(1-r_x)=\frac{2mS}{\hbar^2}\,t_x .
\label{eq:jump}
\end{equation}
Hence $t_x=1/(1+i\beta)$ and $r_x=-i\beta t_x$ with $\beta=mS/(\hbar^2k_x)$, and the odds of reflection are
\begin{equation}
w(\mu)=\frac{q}{1-q}=\beta^2\propto\frac1{\mu^2}.
\label{eq:odds}
\end{equation}
The strength of the barrier is fixed by
\begin{equation}
w(\mu)=\frac{1}{2\mu^2}\,\frac{R}{1-R}.
\label{eq:wR}
\end{equation}
The factor $1/2$ makes $R$ the parameter of \eqref{eq:alpha}, as the end of this derivation confirms. It arises because a reflection reverses the normal momentum instead of merely removing it.

\paragraph{Flight through a grain.} Take equally spaced boundaries and a grain $0<x<d$, with the same distribution in every grain. For a given $\mu>0$ let $a(x)$ be the value of $\psi$ for electrons moving along $+x$, and $b(x)$ that for electrons moving along $-x$. Between the boundaries
\begin{equation}
\mu\frac{da}{dx}=F\mu-\frac al,\qquad
-\mu\frac{db}{dx}=-F\mu-\frac bl .
\label{eq:streams}
\end{equation}
Reversing the $x$ axis about the middle of the grain reverses the force, so $b(x)=-a(d-x)$. This function indeed satisfies the second equation when $a$ satisfies the first.

Electrons that leave the boundary at $x=0$ along $+x$ were either transmitted from the grain on the left or reflected from the stream $b(0)=-a(d)$. Therefore
\begin{equation}
a(0)=(1-q)\,a(d)+q\,b(0)=(1-2q)\,a(d).
\label{eq:bc}
\end{equation}
Write $t=d/(l\mu)$. The first of equations \eqref{eq:streams} integrates to $a(x)=Fl\mu+[a(0)-Fl\mu]\,e^{-x/(l\mu)}$. Combined with \eqref{eq:bc} this gives
\begin{equation}
a(d)=Fl\mu\,\frac{1-e^{-t}}{1-(1-2q)\,e^{-t}} .
\label{eq:ad}
\end{equation}

\paragraph{Force on the boundary.} Electrons that arrive from the left and rebound deliver $+2p_F\mu$ each. Those that arrive from the right and rebound deliver $-2p_F\mu$ each. The equilibrium parts cancel. The deviations $a(d)$ and $b(0)=-a(d)$ add:
\begin{equation}
P=\frac{N_F}{2}\int_0^1v_F\mu\;q\;2p_F\mu\,[a(d)-b(0)]\,d\mu
=6n\int_0^1q\,\mu^2a(d)\,d\mu .
\label{eq:Pcount}
\end{equation}

\paragraph{Short grains.} Let $d\ll l$, with no restriction on $\alpha$. For fixed $\mu$ then $t\ll1$. The numerator in \eqref{eq:ad} tends to $t$ and the denominator to $t+2q$. With $q=w/(1+w)$,
\begin{equation}
q\,a(d)\to Fl\mu\,\frac{tw}{t+2w+tw}\to Fl\mu\,\frac{tw}{t+2w},
\label{eq:qa}
\end{equation}
since $tw$ is small beside $2w$. Directions with $\mu$ of order $d/l$ or less occupy a range that shrinks to zero. Equation \eqref{eq:ad} shows that $a(d)\le Fl\mu$, so their contribution vanishes in the limit.

From \eqref{eq:wR} and \eqref{eq:alpha} it follows that $2w/t=\alpha/\mu$. This turns \eqref{eq:qa} into $q\,a(d)=Fd\,\alpha/[2(\mu+\alpha)]$, and the pressure becomes
\begin{equation}
P=3nFd\,\alpha\int_0^1\frac{\mu^2}{\mu+\alpha}\,d\mu .
\label{eq:PF}
\end{equation}

\paragraph{Current.} To leading order in $t$ the profile $a(x)$ is a straight line, and $a(x)-b(x)=a(x)+a(d-x)=a(0)+a(d)$ is the same at every $x$. The current is therefore uniform through the grain, as charge conservation demands. By \eqref{eq:bc},
\begin{equation}
a(0)+a(d)=2(1-q)\,a(d)\to\frac{2Fl\mu\,t}{t+2w}=\frac{2Fl\mu^2}{\mu+\alpha}.
\label{eq:asum}
\end{equation}
The flux is then
\begin{equation}
J=\frac{N_F}{2}\int_0^1v_F\mu\,[a(0)+a(d)]\,d\mu
=\frac{3nFl}{p_F}\int_0^1\frac{\mu^3}{\mu+\alpha}\,d\mu .
\label{eq:Jcount}
\end{equation}
Dividing \eqref{eq:PF} by \eqref{eq:Jcount} removes the field:
\begin{equation}
\frac PJ=p_F\,\frac{\alpha d}{l}\,C(\alpha)=\hbar k_F\,\frac{R}{1-R}\,C(\alpha).
\label{eq:PJ}
\end{equation}
With $J=j/e$ this is the second form of \eqref{eq:result}.

\paragraph{Bounds on the prefactor.} Equation \eqref{eq:C} states that $C=1/\langle\mu\rangle$, where the average is taken with the weight $\mu^2/(\mu+\alpha)$. Differentiation with respect to $\alpha$ gives
\begin{equation}
\frac{d\langle\mu\rangle}{d\alpha}=-\left[\left\langle\frac{\mu}{\mu+\alpha}\right\rangle-\langle\mu\rangle\left\langle\frac{1}{\mu+\alpha}\right\rangle\right]>0 ,
\label{eq:mono}
\end{equation}
because $1/(\mu+\alpha)$ falls as $\mu$ rises and the covariance in the bracket is negative. The weight tends to $\mu$ for $\alpha\to0$, where $\langle\mu\rangle=2/3$. For $\alpha\to\infty$ it becomes proportional to $\mu^2$, and $\langle\mu\rangle=3/4$. The prefactor thus falls steadily from $3/2$ to $4/3$. At fixed $j$ and $R$ the grain size changes $P$ within these bounds.

\paragraph{Meaning of $R$.} Let $q_1=q(1)$ be the reflection probability at normal incidence. Equation \eqref{eq:wR} gives $R/(1-R)=2q_1/(1-q_1)$. Written with $q_1/(1-q_1)$ in place of $R/(1-R)$, the same pressure has the limiting prefactors $3$ and $8/3$. For $R=$ 0.5 the probability $q_1$ is 0.333.

\subsection{What each route assumes}

Both routes assume free electrons with a spherical Fermi surface, a temperature far below the Fermi temperature, a single relaxation time in the grains, linear response to the field, and flat boundaries normal to the current that conserve the parallel momentum.

The first route assumes in addition that boundary scattering acts as a uniform rate with the angular dependence \eqref{eq:Gamma}. Given that rate, it places no condition on $d/l$. The form $P=ne(\rho-\rho_0)dj$ does not depend on the form of $\Gamma$: it needs conservation of momentum and the loss \eqref{eq:bulkloss} inside the grains. The angular dependence enters through $K(\alpha)$.

The second route keeps the boundaries as separate planes. It assumes equal spacing, a uniform force within the grain, mirror reflection with the odds \eqref{eq:wR}, and no interference between waves reflected at different boundaries. Its closed result requires $d\ll l$. The limit $\alpha\ll1$ then means $R/(1-R)\ll d/l$, whereas a fixed $R$ leads to $\alpha\gg1$ and the prefactor $4/3$.

\subsection{Migration and capillary pressure}

The pressure $P$ is a force on the atoms of the boundary. Migration is driven by the work done per volume swept, which also depends on how the atoms move. Let $\phi(x-X)$ be the wind force per unit volume around a boundary at $X$, with $\int\phi\,dx=P$, and let $U(x-X)$ be the mean displacement of the atoms along $x$. When the boundary advances by $\delta X$, the atoms shift by $-U'(x-X)\,\delta X$. The work per unit area is
\begin{equation}
\delta W=-\delta X\int\phi\,U'\,dx=\chi P\,\delta X,\qquad
\chi=-\frac1P\int\phi\,U'\,dx .
\label{eq:chi}
\end{equation}
If $\phi$ is constant across a core of width $b$ and $U$ varies inside that core alone, then $\chi=[U(-b/2)-U(b/2)]/b$. This vanishes when the two grains undergo no relative displacement along $x$. The value of $P$ alone therefore does not fix the migration speed.

A spherical boundary of radius $r$ and energy $\gamma$ per area loses the energy $8\pi r\gamma\,\delta r$ when it shrinks by $\delta r$ and sweeps the volume $4\pi r^2\delta r$. The capillary pressure is their ratio, $2\gamma/r$. Consider the element of such a boundary that is normal to the flow and has its centre of curvature upstream. With a mobility $M$ defined as speed per driving pressure, and with these two drives alone,
\begin{equation}
v=M\left(\chi P-\frac{2\gamma}{r}\right).
\label{eq:v}
\end{equation}
For a flat boundary with $\chi=1$ this reduces to $v=MP$.

\paragraph{Model line.} Consider a model nanocrystalline metal line with $R=$ 0.5 and $j=$ 10⁶ A/cm$^2$. The assumed parameters are $k_F=$ 12 nm$^{-1}$, $l=$ 20 nm, $d=$ 10 nm, $\gamma=$ 1 J/m$^2$ and $r=$ 50 nm. Since $d$ is not small beside $l$, the calculation rests on the first route, and \eqref{eq:result} is applied to the curved element as if it were flat.

Equation \eqref{eq:alpha} gives $\alpha=$ 2.00. The resistivity ratio is $\rho/\rho_0=$ 3.72, and the prefactor is $C=$ 1.36. The wind pressure is
\begin{equation}
P=\text{107 kPa},\qquad \frac{2\gamma}{r}=\text{40.0 MPa}.
\label{eq:numbers}
\end{equation}
The capillary pressure is the larger of the two. For the wind to hold the curved element in place at this current density, \eqref{eq:v} requires $\chi=$ 372. With $\chi=1$, the linear model puts the balance at a current density of 3.72 × 10⁸ A/cm$^2$.